**Filaments or domains: two growth rates behind one negative slope**

The program tests the relation dj/dE = g·lam_L/lam_T for a conductor with one internal variable. Here g is the differential conductivity with that variable frozen, lam_T is the growth rate at shared field (transverse), and lam_L is the growth rate at shared current density (longitudinal). It asserts the relation against slopes of numerically solved steady states, and asserts that lam_T vanishes at the knees of the S curve and lam_L at the extrema of the N curve. For a self-heated NbO2-type bridge, it also compares the predicted rates with time integration, with a two-dimensional current-conservation solve for oblique perturbations, and with a solved ballast circuit. The output shows lam_T = 0.295 and lam_L = −1.078 per ns for this S case, and, with no heat flow through the side edges or the ends, a filament peaking at 619 K at fixed current. Both limits matter: at the same current, end electrodes held at 300 K cut the growth rate of the longest transverse mode from 0.326 to about 0.12 in units of h/C, and oxide extending beyond the side edges nearly stops its growth. For a two-valley GaAs model the signs are exchanged, and a ring at fixed voltage separates into fields of about 13.3 and 1.5 kV/cm; the coarse upwind grid raises the printed peak slightly, to 13.45. These values hold for an upper-valley fraction that relaxes in place. If both valley populations drift, the fields are about 16 and 1.8 kV/cm. Material parameters are rough typical values, and several other neglected effects are sized in the output.

## Verification by program

```python
"""Why S-shaped negative differential conductivity gives current filaments
and N-shaped gives field domains.
Result under test: for j(E,a) and da/dt = f(E,a), the static slope is
    dj/dE = g * lam_L / lam_T,   g = dj/dE at fixed a,
    lam_T = f_a                  growth rate at shared field (transverse),
    lam_L = f_a - f_E * j_a / g  growth rate at shared current (longitudinal).
S model: a = temperature T, Joule heating, Poole-Frenkel conduction.
N model: a = fraction p of electrons in slow upper valleys.
SI units are used inside; material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar, root


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


def partials(current, rate, E, a):
    """Return g, j_a, f_E, f_a by central differences."""
    dE, da = 1e-5 * E, 1e-5 * a
    g = (current(E + dE, a) - current(E - dE, a)) / (2 * dE)
    ja = (current(E, a + da) - current(E, a - da)) / (2 * da)
    fE = (rate(E + dE, a) - rate(E - dE, a)) / (2 * dE)
    fa = (rate(E, a + da) - rate(E, a - da)) / (2 * da)
    return g, ja, fE, fa


def dielectric_growth(parts, permittivity):
    """Largest longitudinal growth rate with displacement current kept."""
    g, ja, fE, fa = parts
    matrix = np.array([[-g / permittivity, -ja / permittivity], [fE, fa]])
    return np.linalg.eigvals(matrix).real.max()


# ---------------- S model: planar NbO2-type bridge ----------------
kB = sc.k / sc.e                       # eV/K
T0, T_op = 300.0, 420.0                # ambient and operating temperature
E_act, sigma0, eps_r = 0.25, 5e4, 45.0
kappa, heat_cap, kappa_ox = 1.0, 3e6, 1.4
film, oxide, width, length = 20e-9, 30e-9, 180e-9, 200e-9
T_metal = 1080.0                       # rough metallic transition of NbO2
eps_s = eps_r * sc.epsilon_0
pf = np.sqrt(sc.e / (np.pi * eps_s))   # barrier lowering = pf*sqrt(E), eV
res_ox, res_film = film * oxide / kappa_ox, film**2 / (3 * kappa)
h = 1 / (res_ox + res_film)            # heat loss, W/(m^3 K)
ell = np.sqrt(kappa / h)


def sigma(E, T):
    return sigma0 * np.exp(-(E_act - pf * np.sqrt(E)) / (kB * T))


def current_s(E, T):
    return sigma(E, T) * E


def rate_s(E, T):
    return (sigma(E, T) * E**2 - h * (T - T0)) / heat_cap


def steady_field(T):
    return brentq(lambda E: sigma(E, T) * E**2 - h * (T - T0), 1e4, 1e9)


E_op = steady_field(T_op)
J_op = current_s(E_op, T_op)
parts_s = partials(current_s, rate_s, E_op, T_op)
g_s, ja_s, fE_s, fa_s = parts_s
lamT_s, lamL_s = fa_s, fa_s - fE_s * ja_s / g_s
E_hi, E_lo = steady_field(T_op + 0.01), steady_field(T_op - 0.01)
slope_s = (current_s(E_hi, T_op + 0.01)
           - current_s(E_lo, T_op - 0.01)) / (E_hi - E_lo)
assert abs(slope_s / (g_s * lamL_s / lamT_s) - 1) < 1e-3
assert slope_s < 0 and lamT_s > 0 and lamL_s < 0

# Explicit heating formulas, in units of h/heat_cap
barrier = E_act - pf * np.sqrt(E_op)
A = (T_op - T0) * barrier / (kB * T_op**2)
gamma = 1 + pf * np.sqrt(E_op) / (2 * kB * T_op)
unit_rate = h / heat_cap
assert abs(lamT_s / unit_rate - (A - 1)) < 1e-4
assert abs(lamL_s / unit_rate + 1 + A / gamma) < 1e-4

# Turning points of the static curve E(T): lam_T must vanish there
T_knee = minimize_scalar(lambda T: -steady_field(T) / 1e7,
                         bounds=(305, T_op), method="bounded").x
T_upper = minimize_scalar(lambda T: steady_field(T) / 1e7,
                          bounds=(600, 3000), method="bounded").x
for T_turn in (T_knee, T_upper):
    part = partials(current_s, rate_s, steady_field(T_turn), T_turn)
    assert abs(part[3]) < 2e-3 * unit_rate
    assert part[3] - part[2] * part[1] / part[0] < -0.5 * unit_rate

# Dielectric relaxation: fast in the example, destabilizing if slow
tau_m_s = eps_s / g_s
assert tau_m_s * lamT_s < 1 and dielectric_growth(parts_s, eps_s) < 0
assert dielectric_growth(parts_s, 2 * g_s / lamT_s) > 0

# Nonlinear time evolution across or along the current at fixed current
cells = 60
dx = width / cells
pos = (np.arange(cells) + 0.5) * dx
mode = np.cos(np.pi * pos / width)


def solve_field(T, transverse):
    E = E_op if transverse else np.full(T.shape, E_op)
    for _ in range(30):
        s = sigma(E, T)
        ds = s * (1 + pf * np.sqrt(E) / (2 * kB * T))
        if transverse:
            step = (np.mean(s * E) - J_op) / np.mean(ds)
        else:
            step = (s * E - J_op) / ds
        E = E - step
        if np.max(np.abs(step)) < 1e-12 * E_op:
            break
    return E


def strip_rhs(t, u, transverse):
    """Time in units of heat_cap/h; u = T - T_op."""
    T = T_op + u
    E = solve_field(T, transverse)
    padded = np.pad(u, 1, mode="edge")
    lap = (padded[2:] - 2 * u + padded[:-2]) / dx**2
    return sigma(E, T) * E**2 / h - (T - T0) + ell**2 * lap


def evolve(amplitude, duration, transverse):
    return solve_ivp(strip_rhs, (0, duration), amplitude * mode,
                     method="LSODA", args=(transverse,),
                     rtol=1e-8, atol=1e-9).y[:, -1]


k_mode = np.pi / width
measured = {}
for transverse, bare in ((True, A - 1), (False, -1 - A / gamma)):
    final = evolve(0.01, 1.0, transverse)
    measured[transverse] = np.log((final @ mode) / (0.01 * (mode @ mode)))
    assert abs(measured[transverse] - bare + (k_mode * ell)**2) < 3e-3

filament = evolve(1.0, 150.0, True)
T_fil = T_op + filament
E_fil = solve_field(T_fil, True)
j_fil = current_s(E_fil, T_fil)
assert np.max(np.abs(strip_rhs(0, filament, True))) < 0.05
assert j_fil.max() > 3 * J_op and E_fil < E_op
assert T_fil.max() < T_metal and T_fil.max() < barrier / (2 * kB)
assert np.max(np.abs(evolve(50.0, 20.0, False))) < 0.01
W_crit = np.pi * np.sqrt(kappa / (heat_cap * lamT_s))
assert W_crit < width < 2 * W_crit


# Oblique perturbations: nonlinear current conservation on a periodic plane
def oblique_rate(mx, my, size=11, amp=0.5):
    grid = 2 * np.pi * np.arange(size) / size
    X, Y = np.meshgrid(grid, grid, indexing="ij")
    wave = np.cos(mx * X + my * Y)
    T = T_op + amp * wave
    q = np.fft.fftfreq(size, 1 / size)
    KX, KY = np.meshgrid(q, q, indexing="ij")

    def deriv(f, K):
        return np.fft.ifft2(1j * K * np.fft.fft2(f)).real

    def heat_and_div(phi):
        ex, ey = 1 - deriv(phi, KX), -deriv(phi, KY)
        mag = np.hypot(ex, ey)
        s = sigma(E_op * mag, T) / sigma(E_op, T_op)
        return s * mag**2, deriv(s * ex, KX) + deriv(s * ey, KY)

    def residual(v):
        return (heat_and_div(v.reshape(size, size))[1] + v.mean()).ravel()

    sol = root(residual, np.zeros(size * size), tol=1e-10).x
    assert np.max(np.abs(residual(sol))) < 1e-6
    heat = heat_and_div(sol.reshape(size, size))[0] * (T_op - T0)
    return 2 * np.mean(heat * wave) / amp - 1


oblique = {}
for mx, my in ((1, 0), (1, 1), (1, 2), (0, 1)):
    c2 = mx**2 / (mx**2 + my**2)
    predicted = A - 1 - A * (1 + gamma) * c2 / (gamma * c2 + 1 - c2)
    oblique[(mx, my)] = oblique_rate(mx, my)
    assert abs(oblique[(mx, my)] - predicted) < 3e-3

# Uniform mode with a series resistor
area = width * film
R_crit = length / (area * abs(slope_s))
for factor in (0.5, 2.0):
    R = factor * R_crit
    V0 = E_op * length + R * area * J_op

    def loaded_rate(T):
        E = brentq(lambda F: F * length + R * area * current_s(F, T) - V0,
                   1e4, V0 / length)
        return rate_s(E, T)

    growth = (loaded_rate(T_op + 0.01) - loaded_rate(T_op - 0.01)) / 0.02
    r = R * area * g_s / length
    assert abs(growth - (lamT_s + r * lamL_s) / (1 + r)) < 1e-3 * unit_rate
    assert (growth < 0) == (factor > 1)

# Neglected effects in the S example
kt = k_mode * oxide
spread = (res_ox + res_film) / (res_ox * np.tanh(kt) / kt + res_film)
assert A - spread - (k_mode * ell)**2 > 0
film_excess = film**2 / (6 * kappa) * h
tunnel = (sc.hbar * sc.e * E_op)**2 / (24 * sc.m_e * (sc.k * T_op)**3)

# ---------------- N model: two-valley n-type GaAs ----------------
N, mu1, mu2 = 1e21, 0.8, 0.08          # m^-3, m^2/(V s)
E_half, power, tau = 4e5, 4, 1e-12     # transfer field, exponent, time
diff, eps_n = 0.02, 12.9 * sc.epsilon_0
E_n, ring = 6e5, 20e-6
E_break = 4e7                          # rough breakdown field, V/m


def p_eq(E):
    x = (E / E_half)**power
    return x / (1 + x)


def current_n(E, p):
    return sc.e * N * (mu1 * (1 - p) + mu2 * p) * E


def rate_n(E, p):
    return (p_eq(E) - p) / tau


def static_n(E):
    return current_n(E, p_eq(E))


p_n = p_eq(E_n)
parts_n = partials(current_n, rate_n, E_n, p_n)
g_n, ja_n, fE_n, fa_n = parts_n
lamT_n, lamL_n = fa_n, fa_n - fE_n * ja_n / g_n
slope_n = (static_n(E_n * 1.0001) - static_n(E_n * 0.9999)) / (2e-4 * E_n)
assert abs(slope_n / (g_n * lamL_n / lamT_n) - 1) < 1e-3
assert slope_n < 0 and lamT_n < 0 and lamL_n > 0
scale = static_n(E_n)
E_peak = minimize_scalar(lambda E: -static_n(E) / scale,
                         bounds=(1e5, E_n), method="bounded").x
E_valley = minimize_scalar(lambda E: static_n(E) / scale,
                           bounds=(E_n, 3e6), method="bounded").x
for E_turn in (E_peak, E_valley):
    part = partials(current_n, rate_n, E_turn, p_eq(E_turn))
    assert abs(part[3] - part[2] * part[1] / part[0]) * tau < 2e-3
    assert part[3] < 0
growth_n = dielectric_growth(parts_n, eps_n)
assert growth_n > 0


def valley_growth(k, c):
    """Both valley densities move; c = cosine of angle between k and E."""
    x = (E_n / E_half)**power
    dp = power * x / (1 + x)**2 / E_n
    n1, n2 = N * (1 - p_n), N * p_n
    columns = []
    for d1, d2 in ((1.0, 0.0), (0.0, 1.0)):
        dE = sc.e * (d1 + d2) / (1j * k * eps_n)
        back = (d2 - p_n * (d1 + d2) - N * dp * c * dE) / tau
        r1 = -1j * k * mu1 * (c * E_n * d1 + n1 * dE) - diff * k**2 * d1
        r2 = -1j * k * mu2 * (c * E_n * d2 + n2 * dE) - diff * k**2 * d2
        columns.append([r1 + back, r2 - back])
    return np.linalg.eigvals(np.array(columns).T).real.max()


assert abs(valley_growth(2 * np.pi / 2e-3, 1.0) / growth_n - 1) < 0.01
growth_ring = valley_growth(2 * np.pi / ring, 1.0)
growth_side = valley_growth(2 * np.pi / ring, 0.0)
assert growth_ring > 0 and growth_side < 0

# Nonlinear ring at fixed voltage: drift, diffusion and Poisson equation
faces = 150
dz = ring / faces


def ring_rhs(t, y):
    """Time in ps; first half of y is E/E_half, second half is p."""
    E, p = y[:faces] * E_half, y[faces:]
    n = N + eps_n / sc.e * (np.roll(E, -1) - E) / dz
    n_left = np.roll(n, 1)
    speed = (mu1 * (1 - p) + mu2 * p) * E
    j = sc.e * (n_left * speed - diff * (n - n_left) / dz)
    dE = (j.mean() - j) / eps_n / E_half
    return np.concatenate([dE, (p_eq(E) - p) / tau]) * 1e-12


z = np.arange(faces) * dz
E_start = E_n * (1 + 0.01 * np.cos(2 * np.pi * z / ring))
start = np.concatenate([E_start / E_half, p_eq(E_start)])
end = solve_ivp(ring_rhs, (0, 500), start, rtol=1e-6, atol=1e-7).y[:, -1]
E_ring = end[:faces] * E_half
assert abs(E_ring.mean() / E_n - 1) < 1e-4
assert E_ring.min() > 0 and E_ring.max() > 3 * E_ring.min()
assert E_ring.max() < E_break

v_n = static_n(E_n) / (sc.e * N)
Nc = 2 * (2 * np.pi * 0.067 * sc.m_e * sc.k * T0 / sc.h**2)**1.5
lattice_rise = static_n(E_n) * E_n * 500e-12 / 1.8e6

# ---------------- Printed numbers ----------------
print("S example: planar NbO2-type bridge, rough parameters")
show("activation energy", E_act, "eV")
show("conductivity prefactor", sigma0 / 100, "S/cm")
show("relative permittivity", eps_r)
show("film thermal conductivity", kappa, "W/(m K)")
show("oxide thermal conductivity", kappa_ox, "W/(m K)")
show("film heat capacity", heat_cap / 1e6, "J/(cm3 K)")
print(f"film, oxide, width, length: {film*1e9:.0f}, {oxide*1e9:.0f}, "
      f"{width*1e9:.0f}, {length*1e9:.0f} nm")
print(f"ambient, operating temperature: {T0:.0f}, {T_op:.0f} K")
show("thermal length", ell * 1e9, "nm")
show("thermal time C/h", 1e9 / unit_rate, "ns")
print(f"lower, upper knee temperature: {T_knee:.1f}, {T_upper:.0f} K")
show("threshold voltage at lower knee", steady_field(T_knee) * length, "V")
show("operating field", E_op / 1e8, "MV/cm")
show("operating voltage", E_op * length, "V")
show("operating current", J_op * area * 1e6, "uA")
show("Poole-Frenkel lowering", pf * np.sqrt(E_op), "eV")
print(f"A, gamma: {A:.4f}, {gamma:.4f}")
show("S fixed-T conductivity g", g_s / 100, "S/cm")
show("S static slope dj/dE", slope_s / 100, "S/cm")
print(f"S lam_T, lam_L: {lamT_s/1e9:.4f}, {lamL_s/1e9:.4f} 1/ns")
print(f"simulated rates across, along (units h/C): "
      f"{measured[True]:.4f}, {measured[False]:.4f}")
print("rates at 0, 45, 63.4, 90 deg (units h/C): "
      + ", ".join(f"{value:.4f}" for value in oblique.values()))
show("S dielectric relaxation time", tau_m_s * 1e12, "ps")
show("critical width", W_crit * 1e9, "nm")
show("critical ballast resistance", R_crit / 1e3, "kohm")
print(f"filament peak, coldest temperature: "
      f"{T_fil.max():.0f}, {T_fil.min():.0f} K")
show("filament voltage", E_fil * length, "V")
show("filament peak/mean current density", j_fil.max() / J_op)
show("filament half width at half maximum",
     np.sum(j_fil > j_fil.max() / 2) * dx * 1e9, "nm")
show("neglected: oxide spreading, loss factor", spread)
show("neglected: film top excess / mean rise", film_excess)
show("neglected: tunnelling exponent", tunnel)
show("filament peak / metallic transition", T_fil.max() / T_metal)
print("N example: n-type GaAs two-valley model, rough parameters")
show("electron density", N / 1e6, "1/cm3")
print(f"valley mobilities: {mu1*1e4:.0f}, {mu2*1e4:.0f} cm2/Vs")
print(f"transfer field, bias field: {E_half/1e5:.1f}, {E_n/1e5:.1f} kV/cm")
print(f"transfer time, exponent: {tau*1e12:.1f} ps, {power}")
show("diffusion constant", diff * 1e4, "cm2/s")
print(f"current peak, valley at: {E_peak/1e5:.3f}, {E_valley/1e5:.3f} kV/cm")
show("upper-valley fraction", p_n)
show("drift velocity", v_n * 100, "cm/s")
print(f"N g, dj/dE: {g_n/100:.4f}, {slope_n/100:.4f} S/cm")
print(f"N lam_T, lam_L: {lamT_n/1e12:.4f}, {lamL_n/1e12:.4f} 1/ps")
show("N dielectric relaxation time", eps_n / g_n * 1e12, "ps")
show("N growth with displacement current", growth_n / 1e12, "1/ps")
print(f"20 um wave, valleys moving, along, across: "
      f"{growth_ring/1e12:.4f}, {growth_side/1e12:.4f} 1/ps")
show("growth exponent in one 20 um transit", growth_ring * ring / v_n)
print(f"domain field max, min: {E_ring.max()/1e5:.2f}, "
      f"{E_ring.min()/1e5:.2f} kV/cm")
show("domain peak / rough breakdown field", E_ring.max() / E_break)
show("density / band density of states", N / Nc)
show("lattice heating in 500 ps", lattice_rise, "K")
print("success")
```

Printed output:

```
S example: planar NbO2-type bridge, rough parameters
activation energy: 0.25 eV
conductivity prefactor: 500 S/cm
relative permittivity: 45
film thermal conductivity: 1 W/(m K)
oxide thermal conductivity: 1.4 W/(m K)
film heat capacity: 3 J/(cm3 K)
film, oxide, width, length: 20, 30, 180, 200 nm
ambient, operating temperature: 300, 420 K
thermal length: 23.7 nm
thermal time C/h: 1.686 ns
lower, upper knee temperature: 359.2, 2055 K
threshold voltage at lower knee: 6.035 V
operating field: 0.2841 MV/cm
operating voltage: 5.681 V
operating current: 27.06 uA
Poole-Frenkel lowering: 0.0603 eV
A, gamma: 1.4975, 1.8330
S fixed-T conductivity g: 4.851 S/cm
S static slope dj/dE: -17.72 S/cm
S lam_T, lam_L: 0.2952, -1.0779 1/ns
simulated rates across, along (units h/C): 0.3264, -1.9881
rates at 0, 45, 63.4, 90 deg (units h/C): -1.8170, -1.0000, -0.2298, 0.4975
S dielectric relaxation time: 0.8213 ps
critical width: 105.6 nm
critical ballast resistance: 31.36 kohm
filament peak, coldest temperature: 619, 316 K
filament voltage: 4.892 V
filament peak/mean current density: 4.287
filament half width at half maximum: 33 nm
neglected: oxide spreading, loss factor: 1.067
neglected: film top excess / mean rise: 0.1186
neglected: tunnelling exponent: 0.05404
filament peak / metallic transition: 0.5734
N example: n-type GaAs two-valley model, rough parameters
electron density: 1e+15 1/cm3
valley mobilities: 8000, 800 cm2/Vs
transfer field, bias field: 4.0, 6.0 kV/cm
transfer time, exponent: 1.0 ps, 4
diffusion constant: 200 cm2/s
current peak, valley at: 3.194, 8.908 kV/cm
upper-valley fraction: 0.8351
drift velocity: 1.193e+07 cm/s
N g, dj/dE: 0.3185, -0.3171 S/cm
N lam_T, lam_L: -1.0000, 0.9958 1/ps
N dielectric relaxation time: 3.587 ps
N growth with displacement current: 0.1891 1/ps
20 um wave, valleys moving, along, across: 0.1850, -0.2808 1/ps
growth exponent in one 20 um transit: 31.02
domain field max, min: 13.45, 1.46 kV/cm
domain peak / rough breakdown field: 0.03363
density / band density of states: 0.002298
lattice heating in 500 ps: 0.003185 K
success
```
